# How Out-Diffusing Carbon Slows Boron in Silicon-Germanium Bases

## Definitions and conventions

A thin carbon-rich layer lies beneath the surface of a silicon-like SiGe crystal, with a narrow boron spike at its centre. Depth is $x$, and a prime denotes $\partial/\partial x$. The concentrations are

- $C_s$ and $B_s$ for substitutional carbon and boron, which do not move;
- $C_i$ and $B_i$ for their mobile interstitial forms;
- $I$ and $V$ for self-interstitials and vacancies.

A star marks point-defect equilibrium in carbon-free crystal. Define

$$S=\frac{I}{I^*},\qquad W=\frac{V}{V^*}.$$

The layer is undersaturated with self-interstitials when $S<1$. The diffusivities of the mobile species are $D_I,D_V,D_{Ci},D_{Bi}$. The ordinary diffusivities $D_C$ and $D_B$ describe all carbon and all boron at $S=1$. Because only a tiny fraction is mobile,

$$D_C=D_{Ci}\frac{C_i^{\rm eq}}{C_s},\qquad D_B=D_{Bi}\frac{B_i^{\rm eq}}{B_s}.$$

Three products control the problem:

$$a=D_II^*,\qquad v=D_VV^*,\qquad c=D_CC_s .$$

Each is a diffusivity times a concentration. No $\hbar$ or electron mass enters, so the algebra is the same in atomic units. The coefficients are taken as independent of composition and doping.

## What the reactions conserve

Carbon becomes mobile by kick-out, $C_s+I\rightleftharpoons C_i$, or by the Frank–Turnbull reaction, $C_s\rightleftharpoons C_i+V$. Interstitials and vacancies recombine, and boron has its own kick-out reaction, $B_s+I\rightleftharpoons B_i$. Let $R_1,R_2,R_3,R_4$ be the net forward rates in that order. Then

$$\begin{aligned}
\partial_t I&=D_II''-R_1-R_3-R_4,\\
\partial_t C_i&=D_{Ci}C_i''+R_1+R_2,\\
\partial_t V&=D_VV''+R_2-R_3,\\
\partial_t B_i&=D_{Bi}B_i''+R_4 .
\end{aligned}$$

Add the equations for $I$, $C_i$ and $B_i$, and subtract that for $V$. Every reaction rate cancels:

$$\partial_t(I+C_i+B_i-V)=\Phi'',$$

$$\Phi=D_II+D_{Ci}C_i+D_{Bi}B_i-D_VV .$$

The mobile species are scarce and fast. In the example below, interstitials cross the 180 nm to the surface in about $L^2/D_I=4\times10^{-4}$ s, and vacancies in about $6\times10^{-3}$ s. The anneal lasts 60 s, so the storage term soon becomes negligible and $\Phi''=0$. No net flux comes from deep in the crystal, so $\Phi'=0$ there and hence everywhere: $\Phi$ is uniform.

This is the central constraint. If the vacancy and boron fluxes are small, $\Phi'=0$ reads

$$-D_{Ci}C_i'=+D_II' .$$

The outward flux of mobile carbon equals the inward flux of self-interstitials. A carbon atom leaves the layer with an interstitial, settles on a lattice site outside and releases an interstitial there, which diffuses back. The return flow needs a gradient, and so a lower interstitial concentration inside the layer than outside.

## The undersaturation with fixed vacancies

The kick-out rate is $R_1=k_1(C_sI-C_i/K)$. Where it is balanced, $C_i=KC_sI$. At $S=1$ this gives $C_i^{\rm eq}=KC_sI^*$, so in general $C_i=C_i^{\rm eq}S$, and

$$D_{Ci}C_i=D_CC_sS=cS .$$

The surface holds interstitials and vacancies at equilibrium, and carbon hardly reaches it. There $\Phi=a-v$. Inside the layer, with boron's term neglected beside carbon's, $\Phi=aS+cS-vW$. Equating the two gives

$$(a+c)S-vW=a-v. \tag{1}$$

If few vacancies are made in the layer, $W=1$. The terms in $v$ cancel, leaving

$$\boxed{S=\frac{a}{a+c}=\frac{D_II^*}{D_II^*+D_CC_s}} \tag{2}$$

Undersaturation becomes strong when $D_CC_s\gg D_II^*$. At $C_s=a/D_C$ the interstitial concentration is halved. The criterion compares capacities for transport: carbon can carry interstitials out more readily than they can diffuse back.

Take rough values for silicon near 900 °C: $D_I=8\times10^{-7}$ cm²/s, $I^*=10^{11}$ cm⁻³ and $D_C=10^{-13}$ cm²/s. With $C_s=10^{20}$ cm⁻³,

$$a=8\times10^4,\qquad c=10^{-13}\times10^{20}=10^7$$

in cm⁻¹ s⁻¹, and

$$S=\frac{8\times10^4}{8\times10^4+10^7}=0.0079 .$$

The half-way concentration is $8\times10^{17}$ cm⁻³, so $10^{20}$ cm⁻³ is more than a hundred times past the onset.

## How thick the layer must be

Equation (2) assumes kick-out balance, which needs room to develop. In a region of uniform $C_s$, keep only carbon kick-out. In steady state $I''=R_1/D_I$ and $C_i''=-R_1/D_{Ci}$. Differentiating $R_1$ twice gives

$$R_1''=k_1\left(C_sI''-\frac{C_i''}{K}\right)
=k_1\left(\frac{C_s}{D_I}+\frac1{KD_{Ci}}\right)R_1 .$$

From the definitions, $KD_{Ci}=D_C/I^*$. If every encounter within a radius $r$ reacts, $k_1=4\pi rD_I$. Imbalance therefore decays over a length $\ell$ with

$$\frac1{\ell^2}=4\pi r\left(C_s+\frac{a}{D_C}\right). \tag{3}$$

For $r=0.3$ nm, $\ell$ is 1.6 nm inside the layer. In carbon-free material it is 18 nm, the distance over which escaping carbon settles. The example's layer is 40 nm wide, so its centre is many times 1.6 nm from either edge and (2) applies, provided kick-out is close to diffusion-limited. The margin is small, because the leftover imbalance must be small compared with $S$ itself. A reaction barrier that made $k_1$ ten times smaller would lengthen $\ell$ to 5 nm and raise $S$ at the centre to about 0.013; a hundred times smaller gives $\ell=16$ nm and $S\approx0.12$. At $C_s=10^{18}$ cm⁻³, $\ell$ would be 12 nm, and a 40 nm layer would be too thin for (2) to be accurate.

## When vacancies join in

The Frank–Turnbull reaction frees carbon without consuming a self-interstitial, and the vacancy it leaves can diffuse out. This weakens the undersaturation. In the opposite limit to fixed vacancies, reactions keep $IV=I^*V^*$, so $W=1/S$. Multiplying (1) by $S$ then gives

$$(a+c)S^2-(a-v)S-v=0 .$$

The product of the roots is $-v/(a+c)$, which is negative, so just one root is positive:

$$S=\frac{(a-v)+\sqrt{(a-v)^2+4v(a+c)}}{2(a+c)} . \tag{4}$$

For sufficiently large $c$, the last term under the root dominates and $S\simeq\sqrt{v/c}$. With fixed vacancies the fall was faster, $S\simeq a/c$.

With $v=5\times10^4$ cm⁻¹ s⁻¹, the two limits for a thick layer are:

| $C_s$ (cm⁻³) | $S$, fixed $V$ | $S$, balanced $V$ |
|---|---:|---:|
| $10^{18}$ | 0.44 | 0.62 |
| $10^{19}$ | 0.074 | 0.23 |
| $10^{20}$ | 0.0079 | 0.072 |

The limit that applies depends on how fast vacancies can be made. With diffusion-limited capture, the greatest Frank–Turnbull production rate per volume is about $4\pi rD_{Ci}C_i^{\rm eq}V^*$. For $D_{Ci}=10^{-4}$ cm²/s, $C_i^{\rm eq}=10^{11}$ cm⁻³ and $V^*=10^{12}$ cm⁻³, this is $3.8\times10^{12}$ cm⁻³ s⁻¹. Over 40 nm it supplies $1.5\times10^7$ vacancies per cm² per second. These vacancies must diffuse about 180 nm to the surface, which needs $v(W-1)\approx1.5\times10^7\times1.8\times10^{-5}=270$ cm⁻¹ s⁻¹, so $W-1\approx0.005$. Equation (1) reads $(a+c)S=a+v(W-1)$, so $S$ rises by the fraction $270/a\approx0.003$. These parameters therefore lie near the fixed-vacancy limit, with a margin that shrinks in proportion to the depth of the layer.

That conclusion is less secure than the formulas, because $I^*$ and $V^*$ are separately much less certain than $a$ and $v$. The vacancy reaction rates were therefore also varied. At fixed $v$ they grow in proportion to $V^*$, so in steady state raising them stands for a larger $V^*$. This holds only while $L^2/D_V$, with $D_V=v/V^*$, stays short against the anneal, here up to about $V^*=10^{15}$ cm⁻³. The limit is soon left: $V^*=10^{14}$ cm⁻³ gives $W=1.5$ and $S\approx0.0105$, and $10^{15}$ cm⁻³ gives $W=4.2$ and $S\approx0.024$.

## Testing the constraint with finite reaction rates

The equations above, together with those for $C_s$ and $B_s$, were integrated for 60 s at 1173.15 K. The 40 nm layer was centred 180 nm deep in a simulated crystal 300 nm deep, with no flux through its lower boundary. The boron spike had a peak of $10^{19}$ cm⁻³ and a standard deviation of 3 nm. Neither kick-out balance nor uniform $\Phi$ was imposed.

With diffusion-limited rates, the centre reached $S=0.0079$ and $W=1.005$, in agreement with (2). Raising the vacancy reaction rates by $10^4$ gave $S=0.044$ and $W=8.2$. Raising them by $10^7$ gave $S=0.072$ and $W=13.9$, in agreement with (4). That factor would correspond to $V^*=10^{19}$ cm⁻³, which is unrealistically large, so this run tests the limit (4) and does not describe a likely process. Lowering $D_I$ tenfold and raising $I^*$ tenfold left $S$ at 0.0079, as expected if the product $a$ is what matters.

The spread of $\Phi$ across the crystal was at most $3\times10^{-6}$ of the largest combined interstitial, mobile-carbon and vacancy terms. In the fixed-vacancy case, the carbon and interstitial fluxes 10 nm outside the layer were $+1.925\times10^{10}$ and $-1.925\times10^{10}$ cm⁻² s⁻¹. This is the exchange described above.

## Carbon must be able to leave

Trapping of interstitials by carbon might seem a sufficient explanation. Uniform carbon separates the two ideas, since it still traps interstitials but has no carbon-poor region to diffuse into.

Suppose carbon extends to the surface and cannot escape through it. In the final steady state all fluxes vanish, and the surface value is $\Phi=a+c-v$. With $W=1$, the interior obeys

$$(a+c)S-v=a+c-v,$$

so $S=1$. Carbon still stores interstitials, but the surface has replaced those it took up.

The computation started with no mobile carbon. Here $C_i^{\rm eq}=I^*$, so the original interstitials were first shared equally between the two forms, and $S$ fell to 0.50. With boron diluted a thousandfold, $S$ at the centre was back above 0.99 after about $7\times10^{-5}$ s (the $5.8\times10^{-5}$ s in the output is the last time step below 0.99 on a 1 nm grid). This time is for carbon filling the 300 nm simulated depth; a deeper carbon-rich region takes longer, because the surface must supply more interstitials. Trapping alone gives a brief undersaturation in this model; a lasting one needs out-diffusion.

With the full boron spike in uniform carbon, a small dip to $S=0.98$ remained at the centre. Departing boron takes interstitials with it, and arriving mobile carbon replaces part of them by becoming substitutional. The carbon concentration at the spike rose by 1.4 %. The dip disappeared with dilute boron, so it is a local effect of boron.

## From undersaturation to a narrow boron profile

Let $N=\int(B_s+B_i)\,dx$ be the boron dose. Adding the boron equations cancels $R_4$:

$$\partial_t(B_s+B_i)=D_{Bi}B_i'' .$$

Multiply by $x^2$ and integrate by parts twice. The profile vanishes at the boundaries, so

$$\frac{d}{dt}\int x^2(B_s+B_i)\,dx=2D_{Bi}\int B_i\,dx .$$

The same steps with $x$ in place of $x^2$ show that the mean position stays fixed. Little boron is mobile, so total kick-out and return nearly balance, $\int R_4\,dx=0$. This gives $D_{Bi}\int B_i\,dx=D_B\int B_sS\,dx$. Dividing by $N$,

$$\frac{d\sigma^2}{dt}=2D_B\langle S\rangle, \tag{5}$$

where the average is weighted by the boron profile. Undersaturation thus slows boron in direct proportion, as long as boron moves with interstitials.

For $D_B=10^{-15}$ cm²/s and $S=1$, 60 s would add $2D_Bt=12$ nm² to the variance. Equation (2) predicts $12\times0.0079=0.095$ nm², and (4) predicts $12\times0.072=0.86$ nm². The computed results are:

| Case | Added variance (nm²) | Final $\sigma$ (nm) |
|---|---:|---:|
| No carbon | 11.3 | 4.50 |
| Carbon, fixed $V$ | 0.095 | 3.02 |
| Carbon, balanced $V$ | 0.86 | 3.14 |

The carbon-free value is below 12 nm² because boron also carries interstitials away. Its own product $D_BB_s$ is 0.125 of $a$ at the initial peak, and $S$ there ended at 0.93. Relative to this carbon-free case, carbon reduces the added variance to 0.8 % or 7.7 %, with the anneal held fixed.

## Why the carbon layer survives

Carbon must leave, yet it does not leave quickly. With fixed vacancies its flux is the gradient of a quantity whose value in the layer is

$$cS=\frac{ac}{a+c}<a .$$

Adding carbon cannot raise this above $a$, because the returning interstitials limit the flow. With balanced vacancies it grows as $\sqrt{vc}$, so the brake is weaker.

Over the anneal, ordinary diffusion with constant $D_C$ would move 55 % of the carbon out of the original layer. The computed amounts are about 0.7 % with fixed vacancies and 14 % with balanced vacancies. Even 0.7 % of the $4\times10^{14}$ cm⁻² carbon dose is vastly more than the $4\times10^5$ cm⁻² self-interstitials that the layer would hold at equilibrium. A small loss of carbon can therefore sustain a large undersaturation.

## The limit set by boron's vacancy path

Suppose a fraction $f$ of boron diffusion at equilibrium uses interstitials and the rest uses vacancies. Its diffusivity is then multiplied by

$$F=fS+(1-f)W .$$

With $f=0.99$, taken as an illustration, $F$ is 0.018 for fixed vacancies but 0.21 for balanced vacancies. In the latter case $W=1/S$, and

$$\frac{dF}{dS}=f-\frac{1-f}{S^2}=0
\quad\Longrightarrow\quad S=\sqrt{\frac{1-f}{f}}=0.10 .$$

The minimum is $F=2\sqrt{f(1-f)}=0.20$. By (4), it is reached near $5\times10^{19}$ carbon atoms per cm³ for these parameters. More carbon would then slightly speed boron up, because the vacancy path grows faster than the interstitial path shrinks.

## Beside a real SiGe base

Carbon near $10^{20}$ cm⁻³ and boron of $10^{19}$ cm⁻³ or more are typical orders of magnitude for carbon-doped SiGe bases. The transport values here are rough ones for silicon, and real process steps may be hotter and shorter. The state of the vacancies can matter a great deal. Going from fixed to fully balanced vacancies would raise $S$ from 0.008 to 0.07, and a 1 % vacancy share would then raise the boron factor to 0.21. Full balance is a limiting case, however: with diffusion-limited rates and the same $v$, $V^*=10^{16}$ cm⁻³ has a steady value of $S=0.044$. Vacancies then need about 65 s to reach the surface, so $\Phi$ is not uniform during the anneal: $S$ falls from about 0.1 at 1 s to just under 0.05 at 60 s, with a mean between 0.05 and 0.06.

Other omissions were estimated for the fixed-vacancy case:

- Germanium and strain change the energies of point defects. A 0.1 eV shift throughout the crystal changes $a$ by a factor of 2.7 and, if $c$ is held fixed, puts $S$ between 0.003 and 0.021. A shift in the energy of $C_i$ would change $D_C$ as well, and only the ratio $c/a$ counts. Germanium confined to a layer, as in a real base, leaves $a$ unchanged outside it, and this estimate does not cover that case.
- With a rough intrinsic density of $4\times10^{18}$ cm⁻³, the boron peak gives $p/n_i=2.85$. Raising $a$ by this factor throughout the crystal, rather than at the spike alone, would give $S=0.022$; boron's own diffusivity would also change, with or without carbon.
- Mobile carbon can pair with substitutional carbon. A binding energy of 1 eV, with no extra configurational factor, gives about 40 pairs per free $C_i$. Immobile pairs do not enter $\Phi$, so they leave the steady state unchanged, and they hold only about $3\times10^{-10}$ of the carbon.

Carbon precipitates, dislocations and implantation damage are not included. They can add sources or sinks inside the crystal, and $\Phi$ is then no longer uniform. If a process instead holds the surface at an interstitial supersaturation $S_0$ with $W=1$, the surface value becomes $\Phi=aS_0-v$, and (2) becomes $S=aS_0/(a+c)$. While carbon hardly reaches the surface, it still lowers $S$ by the same factor, and the layer is undersaturated if $S_0<1+c/a$, which is about 126 here. Over a whole anneal the limit can be much lower. A high $S_0$ also speeds the loss of carbon, and once mobile carbon is present at the surface it adds to $\Phi$ and raises $S$ in the layer. The numerical output below gives the remaining inputs and results.

## Numbers as computed

```
T = 1173.15 K, kT = 0.1011 eV, time = 60 s
layer width 40 nm, centre depth 180 nm
carbon 1.0e+20, boron peak 1.0e+19 cm^-3
initial boron sigma 3.0 nm
D_C 1.0e-13, D_B 1.0e-15 cm2/s
D_I 8.0e-07 cm2/s, C_I_eq 1.0e+11 cm^-3
D_V 5.0e-08 cm2/s, C_V_eq 1.0e+12 cm^-3
D_Ci 1.0e-04, D_Bi 1.0e-06 cm2/s; radius 0.3 nm
a 8.00e+04, v 5.00e+04, c 1.00e+07 1/(cm s)
onset carbon a/D_C = 8.00e+17 cm^-3
C=1e+18 cm^-3: S fixed V 0.4444, balanced V 0.6169
C=1e+19 cm^-3: S fixed V 0.0741, balanced V 0.2295
C=1e+20 cm^-3: S fixed V 0.0079, balanced V 0.0719
high-carbon forms: a/c 0.0080, sqrt(v/c) 0.0707
full kinetics at layer centre, S and C_V/C_V_eq:
  no carbon: 0.92554, 1.000
  vacancy rate x1: 0.00789, 1.005
  vacancy rate x1e4: 0.04405, 8.194
  vacancy rate x1e7: 0.07172, 13.859
  carbon 3e19 cm^-3: 0.02568, 1.002
  uniform carbon: 0.98143, 1.000
  uniform carbon, boron x1e-3: 0.99998, 1.000
  C_I_eq x10, same a: 0.00789, 1.005
formula for 3e19 run: S = 0.02596
largest relative spread of Phi: 3.0e-06
uniform carbon, full boron: largest |S-1| beyond 30 nm 1.2e-05
uniform carbon, full boron: carbon gain at spike 1.42 %
uniform carbon, dilute boron: lowest S 0.500
uniform carbon, dilute boron: S above 0.99 after 5.8e-05 s
fluxes 30 nm from centre: Ci 1.925e+10, I -1.925e+10 1/(cm2 s)
boron no carbon: variance growth 11.257 nm2, final sigma 4.501 nm
boron fixed V: variance growth 0.095 nm2, final sigma 3.016 nm
boron balanced V: variance growth 0.862 nm2, final sigma 3.140 nm
broadening ratio to no carbon: fixed V 0.0084, balanced V 0.0766
carbon moved outside layer: plain Fick 55.5 %
  fixed V 0.66 %, balanced V 13.77 %
estimated neglected effects:
boron factor at f=0.99: fixed V 0.0179, balanced V 0.2096
n_i 4.0e+18 cm^-3, hole ratio p/n_i 2.85
S if a rises by p/n_i: 0.0223
0.1 eV shift: a changes by factor 2.69
  S range 0.0030 to 0.0211
boron D_B*C_B/a 0.125, D_B*C_B/c 1.0e-03
Cs-Ci pairs/free Ci at 1.0 eV binding: 39.5
paired Ci / total carbon: 3.2e-10
```
